# Certified Chou-Griffiths iteration for Frenkel-Kontorova ground states and misfit plateaus

At a misfit of 0.5, the effective potential of the example below still fails to settle after 6000 sweeps of the plain iteration. From one sweep to the next its change varies by 0.27 eV across the phases, yet over two sweeps it changes by nothing at printed precision. The ground state has period two, and the iteration remembers which of its two phases came first. An implementation must remove this memory without being told the period.

## Model and phase grid

A row of film atoms at positions $x_n$ lies on a rigid substrate of period $b$. Let $\delta_n=x_{n+1}-x_n-b$ be the excess spacing and $f$ the misfit, so that a free bond has length $(1+f)b$. The energy is

$$
H=\sum_n\left[V(x_n)+\tfrac12 k(\delta_n-fb)^2\right],\qquad
V(x)=\frac{V_0}{2}\left(1-\cos\frac{2\pi x}{b}\right).
$$

The chain is infinite, classical and at zero temperature. The algebra is in atomic units; since no $\hbar$ enters, the formulas hold unchanged in eV and Å. The curvature at a substrate minimum is $\kappa=V''(0)=2\pi^2V_0/b^2$, and $K=\kappa/k$ measures the substrate against the springs. The excess winding number is $w=\langle\delta_n\rangle/b$; the full winding number is $1+w$.

The substrate sees only the phase of an atom within a period. If successive atoms have phases $y$ and $x$, then $\delta=x-y+mb$ with integer $m$. Each bond can choose its own $m$ without changing any $V$, so the bond energy reduces to

$$
W(x,y)=\min_m\tfrac12k(x-y+mb-fb)^2 .
$$

For this spring the best $m$ is the integer nearest to $f-(x-y)/b$. Another bond law needs its own minimization over $m$.

Let $R_t(x)$ be the lowest energy of a chain that ends at phase $x$ after $t$ steps. Adding an atom gives $R_{t+1}=TR_t$, where

$$
(TR)(x)=V(x)+\min_y[W(x,y)+R(y)] .
$$

If the only change per step is a constant $\lambda$, then $R$ is the effective potential and obeys

$$
\lambda+R(x)=V(x)+\min_y[W(x,y)+R(y)] .
$$

On $N$ equally spaced phases this is a problem on a graph. The edge from $j$ to $i$ costs $C_{ij}=V_i+W_{ij}\ge0$. A long path splits into closed cycles and at most $N-1$ remaining edges, whose share of the energy per atom vanishes. Hence $\lambda$ is the smallest mean cost of any cycle, and that cycle is a ground state on the grid. Its length and winding are outputs.

## Why plain sweeps oscillate

Suppose the best cycle has two phases, $A$ and $B$. Their edge costs measured from $\lambda$ sum to zero, so call them $s$ (arriving at $A$) and $-s$ (arriving at $B$). With $\lambda$ subtracted at each sweep,

$$
R_{t+1}(A)\le s+R_t(B),\qquad R_{t+1}(B)\le -s+R_t(A).
$$

Combining them gives $R_{t+2}(A)\le R_t(A)$. The two-step sequence falls and is bounded below, so it converges, and both inequalities become equalities in the limit. A one-step fixed point needs in addition $R(A)-R(B)=s$, which nothing in the recursion enforces. A general start therefore leaves a period-two oscillation. The run quoted at the opening started from a sine of amplitude 0.1 eV.

## Repair and certificate

Take the mean cost of any known cycle as a trial $\lambda$, and replace the plain sweep by

$$
R\leftarrow\min(R,\;TR-\lambda).
$$

If this stops changing $R$, then $R_i\le C_{ij}-\lambda+R_j$ for every edge. Summing around an arbitrary cycle cancels the $R$ terms and leaves $0\le\sum(C_{ij}-\lambda)$. No cycle has a mean below $\lambda$, so the trial value is the minimum.

If $\lambda$ is too high, the sweep finds a better cycle. Whenever $R_i$ is lowered, record the phase $j$ that lowered it. Since $R_j$ can later only fall, $R_i\ge C_{ij}-\lambda+R_j$ continues to hold for the recorded edge. Around a closed loop of recorded edges this gives $\sum(C_{ij}-\lambda)\le0$. The inequality is strict: the phase lowered last has dropped below the value that its successor in the loop used. The loop is thus a cycle with a lower mean, and it supplies the next $\lambda$.

Such a loop must appear. Without one, every phase traces back to a phase that was never lowered, by a path of at most $N-1$ edges, and because $C_{ij}\ge0$ this bounds $R$ from below by $\min R_0-(N-1)\lambda$. If each accepted decrease exceeds a threshold $\varepsilon$, a bounded $R$ must stop changing. The sweeps therefore end in a certificate or in a better cycle, and the number of simple cycles is finite. With the threshold, the certificate reads $\lambda-\varepsilon\le\lambda_{\min}\le\lambda$; here $\varepsilon=10^{-11}$ eV.

The certified $R$ satisfies an inequality, not yet the eigenvalue equation. Now apply $R\leftarrow TR-\lambda$. Because $T$ preserves order, $R\le TR-\lambda$ remains true and $R$ rises monotonically. On the best cycle the slacks are nonnegative and sum to zero, so $R$ is fixed there; elsewhere it is bounded by the cost of a path from that cycle. It therefore converges to an effective potential. At $f=0.5$, starting from zero instead of the sine, the residual after this stage was $1.7\times10^{-15}$ eV. This number checks the eigenvalue equation, not the removal of an oscillation. At this misfit the reflection $x\to-x$ leaves all costs unchanged and exchanges $A$ and $B$, so $s=0$, and a zero start keeps $R(A)=R(B)$; plain sweeps would settle too. For a start that does oscillate, such as the sine, the repair rests on the argument above.

```
ground(f):
    build C[i,j] and integer steps D[i,j]
    R = 0, or R from a neighbouring misfit
    repeat 60 times: R = min_j(C + R); subtract min(R)
    trace minimizing predecessors to their best cycle
    lambda = mean cost of that cycle; clear records
    loop:
        T[i] = min_j(C[i,j] + R[j]) - lambda
        L = phases where T < R - epsilon
        if L is empty: return lambda, cycle, R
        on L: R = T, and record the minimizing j
        every tenth sweep: look for a recorded loop
            if its mean is below lambda:
                adopt it and clear records
winding w = (sum of D around cycle)/(N * cycle length)
```

On 24 phases and at misfits 0.07, 0.23, 0.31 and 0.44, the energies passed a test against Karp's minimum-cycle-mean formula to $10^{-9}$ eV.

A sweep costs $N^2$ additions and comparisons, and storing $C$ takes $N^2$ numbers. Tracing a loop costs of order $N$. The example uses $N=180$ and needed 97 sweeps per misfit on average, or $97\times180^2\approx3.1$ million edge evaluations. The threshold must lie well above the rounding error of $R$; otherwise a loop of zero reduced cost can be mistaken for an improvement.

## From cycles to plateaus

Expand the spring energy of a fixed cycle and average over its atoms:

$$
\tfrac12k\langle(\delta-fb)^2\rangle
=\tfrac12k\langle\delta^2\rangle-kb^2fw+\tfrac12kb^2f^2 .
$$

With $e_0=\langle V+\frac12k\delta^2\rangle$, the cycle has energy

$$
E(f)=e_0-kb^2fw+\tfrac12kb^2f^2 .
$$

Since $\lambda(f)$ is the lowest of these curves, $\lambda-\frac12kb^2f^2$ is the lower envelope of straight lines with slopes $-kb^2w$. A lower envelope of lines is concave, so its slope cannot increase and $w$ cannot decrease with misfit. Inside a plateau,

$$
\frac{d\lambda}{df}=kb^2(f-w).
$$

Two cycles exchange stability where their energies agree:

$$
f_\times=\frac{e_{0,2}-e_{0,1}}{kb^2(w_2-w_1)} .
$$

To find an edge, start outside the plateau, solve there, and move to the crossing of the two lines. Solve again; if a third cycle lies lower, cross with that one. Each repetition brings a new line from a finite set, so the search ends at the grid's edge without a fine scan.

## Errors of the phase grid

Let $h=b/N$, and round a stationary ground state to the grid by displacements $|\eta_n|\le h/2$. First-order energy changes vanish because every atom is in force balance. As $|V''|\le\kappa$, the substrate term costs at most $\kappa\eta_n^2/2\le\kappa h^2/8$. The spring term is $\frac12k(\eta_{n+1}-\eta_n)^2\le\frac12kh^2$. The grid chain is also a permitted continuous chain, so

$$
0\le\lambda_N-\lambda\le\frac{(\kappa+4k)h^2}{8}
=\frac{kb^2(K+4)}{8N^2}.
$$

This bound shrinks as $N^{-2}$, while the work per sweep grows as $N^2$.

Good energies do not make every plateau real. On a flat substrate a continuous chain has $w=f$, with no locking. On the grid, every bond takes the whole number of cells nearest to $fN$, so $w=m/N$ throughout $|f-m/N|<1/(2N)$. This false plateau has width $1/N$. In a test with 60 phases, $f=7.45/60$ gave $w=7/60$ and $f=7.55/60$ gave $w=8/60$. Plateaus must be clearly wider than one cell, and then be confirmed without a grid.

For that confirmation, let $w=p/q$ and choose a long cell with $w'=p'/q'$ and $p'q-pq'=\pm1$. It contains one discommensuration, a localized shift between equivalent $p/q$ states. Since $w'-w=\pm1/(qq')$, its creation energy is

$$
q'[E'(f)-E(f)]=q'(e_0'-e_0)\mp\frac{kb^2f}{q}.
$$

It vanishes at the plateau edge, so at other misfits inside the plateau it equals $kb^2|f_{\rm edge}-f|/q$. Relaxing continuous cells of at least 80 atoms gives $e_0'$ and hence the edge. The method assumes that neighbouring discommensurations in these cells barely interact, which becomes harder to satisfy for weakly locked states.

## The wide-kink limit

For the coherent state, $w=0$, the discommensuration is a kink across one substrate period. If it spans many atoms, replace the atom index by a continuous variable and write $u'=du/dn$:

$$
\int\left[\tfrac12ku'^2+V\right]dn
=\int\tfrac12\left(\sqrt k\,u'-\sqrt{2V}\right)^2dn
+\int_0^b\sqrt{2kV}\,du .
$$

The square vanishes for the best profile. With $V=V_0\sin^2(\pi u/b)$, the remaining integral is $(2b/\pi)\sqrt{2kV_0}$. The misfit returns $kb^2f$ per kink, so equating the two and using $2V_0/k=Kb^2/\pi^2$ gives

$$
f_c=\frac{2}{\pi b}\sqrt{\frac{2V_0}{k}}
=\frac{2}{\pi^2}\sqrt K .
$$

The profile equation $u'=(\sqrt K\,b/\pi)\sin(\pi u/b)$ shows that the kink's tails decay over $\ell=1/\sqrt K$ atoms, the length listed as the kink width in the numerical output. The core, measured as one period divided by the greatest slope, spans $\pi\ell$ atoms. The limit therefore requires small $K$.

## Example: a film on InP

Film and substrate share one set of model inputs, chosen to lie near InP and not meant as measured data: lattice constant $a=5.87$ Å, shear modulus $G=0.25$ eV/Å$^3$ and Poisson ratio $\nu=0.30$. The row has period $b=a/\sqrt2=4.151$ Å and the layer height is $d=a/2=2.935$ Å. Stretching a strip of section $bd$ in plane strain, and shearing an interface patch of area $b^2$ across a gap $d$, give

$$
k=\frac{2Gd}{1-\nu}=2.10\ \text{eV/Å}^2,\qquad
\kappa=\frac{Gb^2}{d}=1.47\ \text{eV/Å}^2 .
$$

Thus $K=0.70$, $V_0=1.28$ eV and $kb^2=36.1$ eV. Because $b^2=2d^2$, the ratio is $K=1-\nu$: with equal isotropic moduli, $G$ drops out of the plateau edges.

For one monolayer the coherent plateau ends at $|f|=0.168$, both on the grid and in the relaxed chain. The wide-kink formula gives 0.170, about 1% higher, although $\ell$ is only 1.2 atoms. At $f=0.10$ the atoms stay in their wells and $\lambda=\frac12(36.12)(0.10)^2=0.181$ eV, as found.

The $w=1/3$ plateau runs from 0.3236 to 0.3504, a width of 0.027 or nearly five grid cells. The $w=1/2$ plateau runs from 0.465 to 0.535. Their grid-free edges agree within $10^{-4}$ in misfit. At each plateau's centre, the same winding also won a test among relaxed states with denominators up to nine and $0\le w\le1/2$. The energy error at $w=1/3$ was $6.6\times10^{-5}$ eV per atom, a tenth of the bound of $6.55\times10^{-4}$ eV.

Between these plateaus the scan returns values such as $3/17$ at $f=0.20$ and $14/31$ at $f=0.45$. Their energies obey the bound, but the grid alone does not establish their periods for the continuous chain. The $2/5$ state at $f=0.40$ was not confirmed as a plateau either, because it did not persist over four successive scan points spaced by 0.005. That rule passes only plateaus at least 0.015 wide, so it also discards narrower real ones: relaxed continuous cells give widths of about 0.014 for $w=1/4$ and 0.007 for $w=2/5$.

## Thickness, temperature and the real film

An $n$-layer film that stretches as one body has $k\to nk$ and $K\to K/n$, with the interface held fixed. Coherence at $f=0.03$ is then lost at

$$
n=K\left(\frac{2}{\pi^2f}\right)^2=0.70\times(6.75)^2\approx32,
$$

or 94 Å (9.4 nm). A relaxed chain with this stiffness has its edge at 0.030, in agreement.

This thickness is too high, for two reasons. The strain in the kink varies over the decay length $\ell b\approx28$ Å, much less than the film's 94 Å, so the upper layers do not fully follow the lower ones, and treating the film as one body overstates the thickness. The rigid substrate raises it too, and the effect of its yielding can be estimated by hand. For an elastic half-space $y\ge0$, take the Airy stress function $\phi=Aye^{-qy}\sin qx$, which leaves no normal stress at the surface. There the shear stress has amplitude $Aq$, and $\sigma_{xx}=\partial_y^2\phi=-2Aq\sin qx$. In plane strain $\varepsilon_{xx}=(1-\nu^2)\sigma_{xx}/E$, with $E=2G(1+\nu)$ Young's modulus. Integrating over $x$ gives a displacement amplitude $2A(1-\nu^2)/E$, so displacement per unit traction is $(1-\nu)/(Gq)$. For the interface it is $d/G$. With the estimate $q\approx1/(\ell b)$, their ratio is

$$
r=\frac{(1-\nu)\ell b}{d}.
$$

The two compliances act in series and, at this one wave number, divide $K$ by $1+r$. At $f=0.03$, $\ell=6.75$ and $r=6.7$, so the estimate falls to $32/7.7\approx4$ layers, or 12 Å (1.2 nm). Here $\ell$ is already the decay length after softening, because $f$ fixes it. For one layer the unsoftened $\ell=1.2$ gives $r=1.2$ and an edge of roughly $0.17/\sqrt{2.2}\approx0.11$. Using the softened length instead, $s=1/\ell$ obeys $s^2(1+0.99/s)=0.70$, so $s=0.48$, $r=2.1$ and the edge is $2s/\pi^2\approx0.10$.

A single wave number overstates this softening. A kink also contains longer waves, and at the longest of them the film's stretching compliance, which grows as $1/q^2$, outweighs the substrate's, which grows only as $1/q$. Within this model, 4 layers is a low estimate and 32 a high one, and the one-layer edge lies between about 0.10 and 0.17.

Arsenide alloy layers on InP are a real case in which composition tunes the misfit, but over a few per cent. They lie within the monolayer's coherent plateau, and the $1/3$ and $1/2$ states are properties of the model outside that range. Real films also have a second misfit direction, dislocations that must form and move, and surfaces that can roughen to relieve strain. The thicknesses above are therefore not design limits.

Temperature blurs the weaker plateaus. At a rough growth temperature of 750 K, $k_BT=0.065$ eV. A discommensuration at the centre of the $1/3$ plateau costs $36.1\times0.0134/3=0.16$ eV, only $2.5k_BT$, so an isolated row would contain many of them. At the centre of the $1/2$ plateau the cost is 0.63 eV. The harmonic spring is also strained: at the one-layer coherent edge $f=+0.168$, the bonds of the coherent row are compressed by $0.168/1.168$, or 14% of their free length, and at $f=-0.168$ they are stretched by $0.168/0.832$, or 20%, too large for a linear force law to be trusted. At either edge, no bond in the relaxed cell with a kink is strained more than the coherent bonds. The full set of values is in the numerical output.

## Numbers as computed

```
lattice constant, rough: 5.87 angstrom
shear modulus, rough: 0.25 eV/angstrom^3
Poisson ratio, rough: 0.30
substrate period b: 4.151 angstrom
monolayer height d: 2.935 angstrom
spring constant k: 2.096 eV/angstrom^2
substrate curvature kappa: 1.467 eV/angstrom^2
potential height V0: 1.281 eV
K = kappa/k: 0.700; k b^2: 36.12 eV
phases N: 180; artefact width 1/N: 0.00556
f=0.5 plain iteration, one-step spread: 0.2704 eV
f=0.5 plain iteration, two-step change: 0.0e+00 eV
f=0.5 cured: residual 1.7e-15 eV, 1 raising sweeps
f=0.5 effective potential range: 0.797 eV
f=0.5 ground-state phases (angstrom): 0.922, 3.228
scan: 101 misfits, step 0.005, mean sweeps 97
f=0.00: w=0, cycle length 1, lam=0.00000 eV
f=0.05: w=0, cycle length 1, lam=0.04515 eV
f=0.10: w=0, cycle length 1, lam=0.18059 eV
f=0.15: w=0, cycle length 1, lam=0.40633 eV
f=0.20: w=3/17, cycle length 17, lam=0.55494 eV
f=0.25: w=6/25, cycle length 25, lam=0.58335 eV
f=0.30: w=5/17, cycle length 17, lam=0.59724 eV
f=0.35: w=1/3, cycle length 3, lam=0.60394 eV
f=0.40: w=2/5, cycle length 5, lam=0.60875 eV
f=0.45: w=14/31, cycle length 31, lam=0.60961 eV
f=0.50: w=1/2, cycle length 2, lam=0.58495 eV
grid energy error bound: 6.55e-04 eV per atom
w=0 grid edges: -0.16780 to 0.16780
w=0 grid-free edges: -0.16775 to 0.16775
w=0 energy error 0.00e+00 eV; mid-plateau defect cost 6.059 eV
w=1/3 grid edges: 0.32356 to 0.35035
w=1/3 grid-free edges: 0.32352 to 0.35038
w=1/3 energy error 6.57e-05 eV; mid-plateau defect cost 0.162 eV
w=1/2 grid edges: 0.46513 to 0.53487
w=1/2 grid-free edges: 0.46520 to 0.53480
w=1/2 energy error 8.53e-06 eV; mid-plateau defect cost 0.628 eV
coherent edge, wide-kink formula: 0.16954
chosen misfit: 0.030; kink width 6.75 periods
coherence lost, rigid substrate: 31.9 layers, 93.7 angstrom = 9.37 nm
relaxed-chain edge at that thickness: 0.02999
substrate/interface yield, one layer: 1.18
substrate/interface yield, chosen misfit: 6.69
coherence lost, yielding substrate: 4.2 layers, 12.2 angstrom = 1.22 nm
thermal energy at 750 K: 0.0646 eV
largest bond strain in one-layer kink: 0.144
```
